# Band bending at twice the bulk potential in silicon and 4H-SiC: a program that tests the result

```python
# Result under test: the band bending equal to twice the bulk potential is
#   psi = 2 (kT/q) ln(N/ni) = Eg/q - (kT/q) ln(Nc Nv / N^2),
# compared for silicon and 4H-SiC with equal doping N at temperature T.
# Eg: gap (eV); Nc, Nv: band densities of states (cm^-3); ni: intrinsic
# density (cm^-3); eps: permittivity (F/cm); kT in eV, equal to kT/q in V.
# The formulas are checked against Fermi-Dirac integrals, quadrature of the
# space charge, and diagonalization of a triangular well.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

q = sc.e
T = 300.0
kT = sc.k * T / q
N = 1e16
T_hot = 500.0
kT_hot = sc.k * T_hot / q
lifetime = 1e-6
gap_error = 0.03

# Rough typical material parameters; EA is the acceptor level above the
# valence edge (boron in Si, aluminium in SiC), mass is the electron mass
# normal to the surface (Si: the two heavy valleys of a (001) face; 4H-SiC:
# a (0001) face), Fbr a rough breakdown field in MV/cm.
materials = {
    "Si": dict(Eg=1.12, Nc=2.9e19, Nv=3.1e19, er=11.7, EA=0.045,
               mass=0.92, Fbr=0.4, va=4.73e-4, vb=636.0),
    "4H-SiC": dict(Eg=3.23, Nc=1.7e19, Nv=2.5e19, er=9.7, EA=0.20,
                   mass=0.33, Fbr=2.5, va=6.5e-4, vb=1300.0),
}


def density(states, eta):
    """Fermi-Dirac carrier density of a parabolic band, for eta <= 0."""
    integral = quad(lambda u: 2 * u * u * np.exp(-u * u)
                    / (1 + np.exp(eta - u * u)), 0, 8)[0]
    return states * 2 / np.sqrt(np.pi) * np.exp(eta) * integral


def surface_bending(minority, Eg, depth, target, kt):
    """Bending at which the surface minority density reaches target."""
    return brentq(lambda s: np.log(
        density(minority, (s + depth - Eg) / kt) / target),
        0, Eg - depth, xtol=1e-12)


def numeric_bending(majority, minority, Eg, doping, kt):
    """Bending, twice bulk potential and ni from Fermi-Dirac statistics.
    depth is the distance of the Fermi level from the majority band edge."""
    depth = brentq(lambda d: density(majority, -d / kt)
                   - density(minority, (d - Eg) / kt) - doping,
                   0, Eg, xtol=1e-12)
    middle = brentq(lambda d: np.log(density(majority, -d / kt)
                    / density(minority, (d - Eg) / kt)), 0, Eg, xtol=1e-12)
    bulk = density(majority, -depth / kt)
    psi = surface_bending(minority, Eg, depth, bulk, kt)
    return psi, 2 * (middle - depth), density(majority, -middle / kt)


def formula_bending(Nc, Nv, Eg, doping, kt):
    return Eg - kt * np.log(Nc * Nv / doping**2)


def integrate(f, edges):
    return sum(quad(f, a, b, epsrel=1e-10, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


results = {}
for name, m in materials.items():
    Eg, Nc, Nv = m["Eg"], m["Nc"], m["Nv"]
    eps = m["er"] * sc.epsilon_0 / 100
    r = results[name] = {}

    # Intrinsic density, bulk potential and bending
    ni = np.sqrt(Nc * Nv) * np.exp(-Eg / (2 * kT))
    phi = kT * np.log(N / ni)
    psi = formula_bending(Nc, Nv, Eg, N, kT)
    psi_fd, twice_fd, ni_fd = numeric_bending(Nv, Nc, Eg, N, kT)
    assert abs(ni_fd / ni - 1) < 1e-4
    # degeneracy corrections are of order kT*N/Nc, a few microvolts
    assert abs(psi_fd - psi) < 2e-5 and abs(twice_fd - 2 * phi) < 2e-5
    psi_ntype = numeric_bending(Nc, Nv, Eg, N, kT)[0]
    assert abs(psi_ntype - psi) < 2e-5
    psi_decade = numeric_bending(Nv, Nc, Eg, 10 * N, kT)[0]
    # ten times the doping gives ten times the degeneracy correction
    assert abs(psi_decade - psi_fd - 2 * kT * np.log(10)) < 2e-4
    r.update(ni=ni, phi=phi, psi=psi, psi_fd=psi_fd, share=psi / Eg,
             degen=(psi_fd - psi) * 1e6)

    # Surface field, width and electron sheet from the full space charge
    n0 = ni**2 / N

    def net_charge(s):
        return (N - n0) + n0 * np.exp(s / kT) - N * np.exp(-s / kT)

    def field_at(s):
        holes = s + kT * np.expm1(-s / kT)
        electrons = n0 / N * (kT * np.expm1(s / kT) - s)
        return np.sqrt(2 * q * N / eps * (holes + electrons))

    edges = [0, 10 * kT, psi - 10 * kT, psi]
    field_quad = np.sqrt(2 * q / eps * integrate(net_charge, edges))
    field = np.sqrt(2 * q * N * psi / eps)
    assert abs(field_quad / field - 1) < 1e-6
    width = np.sqrt(2 * eps * psi / (q * N))
    sheet = integrate(lambda s: n0 * np.exp(s / kT) / field_at(s),
                      [psi - 20 * kT, psi - 5 * kT, psi])
    # the field falls slightly across the electron layer
    assert abs(sheet / (N * kT / field) - 1) < 0.04
    edges[0] = 1e-5
    width_quad = integrate(lambda s: -np.expm1(-s / kT) / field_at(s), edges)
    # the nominal width also counts the small electron charge
    assert abs(width_quad / width - 1) < 0.03
    r.update(width=width * 1e7, width_quad=width_quad * 1e7,
             field=field / 1e6, sheet=sheet, sheet_pc=100 * sheet / (N * width),
             field_pc=100 * field / 1e6 / m["Fbr"])

    # Partial ionisation of the acceptors in the bulk
    EA = m["EA"]
    depth = brentq(lambda d: density(Nv, -d / kT)
                   - N / (1 + 4 * np.exp((EA - d) / kT)), 0, Eg / 2,
                   xtol=1e-12)
    K = Nv / 4 * np.exp(-EA / kT)
    p = (-K + np.sqrt(K * K + 4 * K * N)) / 2
    assert abs(density(Nv, -depth / kT) / p - 1) < 1e-3
    psi_p = surface_bending(Nc, Eg, depth, p, kT)
    psi_N = surface_bending(Nc, Eg, depth, N, kT)
    assert abs(psi_p - 2 * kT * np.log(p / ni)) < 5e-5
    assert abs(psi_N - kT * np.log(p * N / ni**2)) < 5e-5
    bent = 1 / (1 + 4 * np.exp((EA - 0.2 - depth) / kT))
    assert bent > 0.99
    r.update(ion=100 * p / N, psi_p=psi_p, psi_N=psi_N, bent=100 * bent)

    # Hot operation, with gap narrowing and all acceptors ionised
    narrowing = m["va"] * (T_hot**2 / (T_hot + m["vb"])
                           - T**2 / (T + m["vb"]))
    scale = (T_hot / T)**1.5
    hot = (Nc * scale, Nv * scale, Eg - narrowing)
    psi_hot = numeric_bending(hot[1], hot[0], hot[2], N, kT_hot)[0]
    assert abs(psi_hot - formula_bending(*hot, N, kT_hot)) < 3e-4
    r.update(gap_hot=hot[2], psi_hot=psi_hot)

    # Confinement: extra bending that restores the classical electron sheet
    # of valleys with the given normal mass. In Si these are only the two heavy
    # valleys; the four lighter ones hold about two thirds of the classical
    # sheet, and with all six the extra bending is about 9 mV.
    F = field * 100
    h2m = sc.hbar**2 / (2 * m["mass"] * sc.m_e * q)
    levels = -ai_zeros(200)[0] * (h2m * F * F)**(1 / 3)
    z_quantum = np.exp(-levels / kT).sum()
    z_classical = kT / F * np.sqrt(kT / h2m) / (2 * np.sqrt(np.pi))
    k_thermal = np.sqrt(kT / h2m)
    k_part = k_thermal / (2 * np.pi) * quad(lambda x: np.exp(-x * x), -9, 9)[0]
    z_part = kT / F * quad(lambda x: np.exp(-x), 0, 40)[0]
    assert abs(k_part * z_part / z_classical - 1) < 1e-6
    extra = kT * np.log(z_classical / z_quantum)
    points = 2000
    dz = 25 * kT / F / (points + 1)
    z = dz * np.arange(1, points + 1)
    grid_levels = eigh_tridiagonal(2 * h2m / dz**2 + F * z,
                                   np.full(points - 1, -h2m / dz**2),
                                   eigvals_only=True)
    extra_grid = kT * np.log(z_classical / np.exp(-grid_levels / kT).sum())
    assert abs(extra - extra_grid) < 1e-4
    r.update(level=levels[0] * 1e3, extra=extra * 1e3)

    # Thermal generation through midgap traps in a layer almost empty of carriers:
    # trap filling f balances electron and hole traffic, densities in ni.
    # The time below is a nominal scale: a sheet N W generated at the full rate
    # ni / (2 lifetime) throughout the width W. At a bending of 2 phi_F holes cut
    # the generation to about 0.3 of that even without electrons, and the
    # equilibrium electron sheet is only a small part of N W.
    n_rel, p_rel = 0.01, 0.002
    f = brentq(lambda x: (x - (1 - x) * n_rel) - ((1 - x) - x * p_rel), 0, 1)
    assert abs((f - (1 - f) * n_rel) / 0.5 - 1) < 0.02
    r.update(wait=2 * lifetime * N / ni)

a, b = materials["Si"], materials["4H-SiC"]
ra, rb = results["Si"], results["4H-SiC"]
gap_difference = b["Eg"] - a["Eg"]
states_term = -kT * np.log(b["Nc"] * b["Nv"] / (a["Nc"] * a["Nv"]))
difference = rb["psi"] - ra["psi"]
assert abs(rb["psi_fd"] - ra["psi_fd"] - gap_difference - states_term) < 2e-5
shifted = numeric_bending(b["Nv"], b["Nc"], b["Eg"] + gap_error, N, kT)[0]
gap_effect = shifted - rb["psi_fd"]
assert abs(gap_effect - gap_error) < 1e-6

print(f"temperature: {T:.0f} K; kT/q: {kT:.5f} V")
print(f"doping: {N:.1e} cm^-3")
print("columns below: Si, 4H-SiC")
for label, key, form in [
        ("gap [eV]", "Eg", ".2f"), ("Nc [cm^-3]", "Nc", ".2e"),
        ("Nv [cm^-3]", "Nv", ".2e"), ("relative permittivity [1]", "er", ".1f"),
        ("acceptor level [eV]", "EA", ".3f"),
        ("normal electron mass [m_e]", "mass", ".2f"),
        ("rough breakdown field [MV/cm]", "Fbr", ".1f")]:
    print(f"{label}: {a[key]:{form}}, {b[key]:{form}}")
for label, key, form in [
        ("intrinsic density [cm^-3]", "ni", ".2e"),
        ("bulk potential [V]", "phi", ".3f"),
        ("band bending 2 phi_F [V]", "psi", ".3f"),
        ("same, Fermi-Dirac numerics [V]", "psi_fd", ".3f"),
        ("bending / gap [1]", "share", ".3f"),
        ("degeneracy correction [uV]", "degen", ".1f"),
        ("nominal depletion width [nm]", "width", ".0f"),
        ("width from acceptor charge [nm]", "width_quad", ".0f"),
        ("surface field [MV/cm]", "field", ".4f"),
        ("field / breakdown [%]", "field_pc", ".1f"),
        ("electron sheet [cm^-2]", "sheet", ".2e"),
        ("electron sheet / (N W) [%]", "sheet_pc", ".2f"),
        ("bulk acceptors ionised [%]", "ion", ".1f"),
        ("partial ionisation, n_s = p_bulk [V]", "psi_p", ".3f"),
        ("partial ionisation, n_s = N [V]", "psi_N", ".3f"),
        ("ionised where bending is 0.2 V [%]", "bent", ".2f"),
        ("lowest confined level [meV]", "level", ".1f"),
        ("extra bending, confinement (Si: heavy valleys only) [mV]", "extra", ".1f"),
        (f"gap at {T_hot:.0f} K [eV]", "gap_hot", ".3f"),
        (f"band bending at {T_hot:.0f} K [V]", "psi_hot", ".3f"),
        ("nominal time to generate N W at full rate [s]", "wait", ".1e")]:
    print(f"{label}: {ra[key]:{form}}, {rb[key]:{form}}")
print(f"carrier lifetime assumed: {lifetime * 1e6:.1f} us")
print(f"SiC nominal generation time: {rb['wait'] / sc.year:.1e} years")
print(f"bending difference SiC - Si: {difference:.3f} V")
print(f"part from gaps: {gap_difference:.3f} V")
print(f"part from densities of states: {states_term:.4f} V")
print(f"bending ratio SiC / Si: {rb['psi'] / ra['psi']:.2f}")
print(f"change per decade of doping: {2 * kT * np.log(10):.4f} V")
print(f"SiC gap raised by {gap_error:.2f} eV: bending +{gap_effect:.3f} V")
print("all good")
```

It prints:

```
temperature: 300 K; kT/q: 0.02585 V
doping: 1.0e+16 cm^-3
columns below: Si, 4H-SiC
gap [eV]: 1.12, 3.23
Nc [cm^-3]: 2.90e+19, 1.70e+19
Nv [cm^-3]: 3.10e+19, 2.50e+19
relative permittivity [1]: 11.7, 9.7
acceptor level [eV]: 0.045, 0.200
normal electron mass [m_e]: 0.92, 0.33
rough breakdown field [MV/cm]: 0.4, 2.5
intrinsic density [cm^-3]: 1.17e+10, 1.53e-08
bulk potential [V]: 0.353, 1.418
band bending 2 phi_F [V]: 0.706, 2.835
same, Fermi-Dirac numerics [V]: 0.706, 2.835
bending / gap [1]: 0.630, 0.878
degeneracy correction [uV]: 6.1, 9.0
nominal depletion width [nm]: 302, 551
width from acceptor charge [nm]: 296, 549
surface field [MV/cm]: 0.0467, 0.1029
field / breakdown [%]: 11.7, 4.1
electron sheet [cm^-2]: 5.70e+09, 2.53e+09
electron sheet / (N W) [%]: 1.88, 0.46
bulk acceptors ionised [%]: 99.3, 40.3
partial ionisation, n_s = p_bulk [V]: 0.706, 2.789
partial ionisation, n_s = N [V]: 0.706, 2.812
ionised where bending is 0.2 V [%]: 100.00, 99.94
lowest confined level [meV]: 22.6, 53.8
extra bending, confinement (Si: heavy valleys only) [mV]: 5.2, 18.8
gap at 500 K [eV]: 1.061, 3.176
band bending at 500 K [V]: 0.306, 2.453
nominal time to generate N W at full rate [s]: 1.7e+00, 1.3e+18
carrier lifetime assumed: 1.0 us
SiC nominal generation time: 4.2e+10 years
bending difference SiC - Si: 2.129 V
part from gaps: 2.110 V
part from densities of states: 0.0194 V
bending ratio SiC / Si: 4.02
change per decade of doping: 0.1191 V
SiC gap raised by 0.03 eV: bending +0.030 V
all good
```
